\section{Position on a ring: the Resta formula}

On a ring of length $L$ the coordinate $x$ and $x+L$ name the same point, so the total position $X=\sum_i x_i$ is not single-valued, while
\begin{equation}
W=e^{i\kappa_1 X},\qquad \kappa_1=\frac{2\pi}{L},
\end{equation}
is. The electronic polarisation built from it is
\begin{equation}
P_{\rm el}=-\frac{e}{2\pi}\,\mathrm{Im}\ln z,\qquad z=\langle\Phi|W|\Phi\rangle .
\label{eq:P}
\end{equation}
Here $e>0$, an electron carries charge $-e$, and $\Phi$ is the normalised ground state. In one dimension $P_{\rm el}$ has the dimension of charge. The branch of the logarithm is free, so $P_{\rm el}$ is defined modulo $e$. We show that $dP_{\rm el}/dt$ equals the adiabatic current as $L\to\infty$, reduce $z$ to a product over Bloch states, and evaluate it for an ionic Hubbard ring.

\subsection{Premises}

\begin{enumerate}
\item The electrons live on fixed sites at fixed density. $H$ is real, and all its terms except the hopping commute with $X$. Parameters of $H$ vary slowly through $\lambda(t)$.
\item $H(\kappa)$ denotes $H$ with each hop of displacement $s$ multiplied by $e^{-i\kappa s}$. For $0\le\kappa\le\kappa_1$ its ground state $\Phi(\kappa,\lambda)$, at fixed numbers of up and down spins, is unique, separated by a gap, and smooth in $\kappa$ and $\lambda$.
\item The adiabatic velocity per length, $\langle V\rangle_\kappa/(L\dot\lambda)$, has a $\kappa$-derivative bounded uniformly in $L$.
\item Let $\Phi_\parallel(\kappa)$ be the ground state with its phase fixed by $\Phi_\parallel(0)=\Phi(0)$ and $\langle\Phi_\parallel|\partial_\kappa\Phi_\parallel\rangle=0$. Then $\ln\langle\Phi(0)|\Phi_\parallel(\kappa)\rangle=L f_L(\kappa,\lambda)$, where the third $\kappa$-derivative of $\partial_\lambda f_L$ is bounded uniformly in $L$.
\end{enumerate}

The total velocity is $V=(i/\hbar)[H,X]$, evaluated hop by hop. A hop by $s$ contributes a factor $-is/\hbar$, hence
\begin{equation}
V(\kappa)=\frac1\hbar\,\partial_\kappa H(\kappa),\qquad J=-\frac{e}{L}\langle V\rangle .
\end{equation}

\subsection{Step 1: the adiabatic current is a curvature}

Let $E$ be the ground-state energy, $Q=1-|\Phi\rangle\langle\Phi|$ and $G=Q(H-E)^{-1}Q$, all at the same $\kappa$. Up to a phase, the evolving state is $\Phi+\chi$ to first order in $\dot\lambda$. The Schr\"odinger equation gives
\begin{equation}
(H-E)\chi=i\hbar\dot\lambda\,Q\,\partial_\lambda\Phi
\quad\Rightarrow\quad
\chi=i\hbar\dot\lambda\,G\,\partial_\lambda\Phi .
\end{equation}
The zeroth-order velocity is $\partial_\kappa E/\hbar$. Since $H$ is real, $H(\kappa)^*=H(-\kappa)$, so $E$ is even in $\kappa$ and this term vanishes at $\kappa=0$. From here on $\langle V\rangle_\kappa$ means the first-order part:
\begin{equation}
\langle V\rangle_\kappa=2\,\mathrm{Re}\langle\Phi|V|\chi\rangle
=2\dot\lambda\,\mathrm{Re}\bigl[i\langle\Phi|(\partial_\kappa H)\,G|\partial_\lambda\Phi\rangle\bigr].
\end{equation}
Differentiating $(H-E)\Phi=0$ gives $Q\,\partial_\kappa\Phi=-G(\partial_\kappa H)\Phi$. Therefore
\begin{equation}
\langle V\rangle_\kappa=2\dot\lambda\,\mathrm{Im}\langle\partial_\kappa\Phi|\partial_\lambda\Phi\rangle .
\label{eq:curv}
\end{equation}
The projector $Q$ could be dropped because $\langle\partial_\kappa\Phi|\Phi\rangle\langle\Phi|\partial_\lambda\Phi\rangle$ is a product of two imaginary numbers and hence real.

With $A_\kappa=i\langle\Phi|\partial_\kappa\Phi\rangle$ and $A_\lambda=i\langle\Phi|\partial_\lambda\Phi\rangle$, the right side of \eqref{eq:curv} is $\dot\lambda(\partial_\lambda A_\kappa-\partial_\kappa A_\lambda)$.

\subsection{Step 2: integrate over the twist}

Moving $W$ through a hop by $s$ gives
\begin{equation}
W^\dagger H(0)W=H(\kappa_1).
\end{equation}
Thus $W^\dagger\Phi(0)$ is a ground state of $H(\kappa_1)$, and by uniqueness we may choose phases such that $\Phi(\kappa_1)=W^\dagger\Phi(0)$. As $W$ does not depend on $\lambda$, $A_\lambda$ takes equal values at the two ends. Its contribution to the integral cancels, leaving
\begin{equation}
\int_0^{\kappa_1}\langle V\rangle_\kappa\,d\kappa=\frac{d\gamma}{dt},\qquad
\gamma=\int_0^{\kappa_1}A_\kappa\,d\kappa .
\label{eq:gamma}
\end{equation}

\subsection{Step 3: from $\gamma$ to one expectation value}

Write $\Phi_\parallel=e^{i\theta}\Phi$ with $\theta(0)=0$. The condition on $\Phi_\parallel$ requires $\partial_\kappa\theta=A_\kappa$, so $\Phi_\parallel(\kappa_1)=e^{i\gamma}W^\dagger\Phi(0)$ and
\begin{equation}
\langle\Phi(0)|\Phi_\parallel(\kappa_1)\rangle=e^{i\gamma}z^* .
\end{equation}
Taking the phase of both sides,
\begin{equation}
\mathrm{Im}\ln z=\gamma-r \pmod{2\pi},\qquad r=L\,\mathrm{Im}f_L(\kappa_1,\lambda).
\label{eq:r}
\end{equation}
At $\kappa=0$ both $f_L$ and $\partial_\kappa f_L$ vanish. Differentiating $\langle\Phi_\parallel|\partial_\kappa\Phi_\parallel\rangle=0$ once more shows that $L\,\partial_\kappa^2f_L=-\langle\partial_\kappa\Phi_\parallel|\partial_\kappa\Phi_\parallel\rangle$ there, which is real. These statements hold for every $\lambda$, so the Taylor expansion of $\mathrm{Im}\,\partial_\lambda f_L$ begins at third order, and premise 4 gives
\begin{equation}
\partial_\lambda r=O(L\kappa_1^3)=O(L^{-2}).
\end{equation}

By premise 3, replacing $\langle V\rangle_\kappa$ by its value at $\kappa=0$ changes the integral in \eqref{eq:gamma} by $O(L\kappa_1^2)=O(L^{-1})$ per unit $\dot\lambda$. Combining \eqref{eq:P}, \eqref{eq:gamma} and \eqref{eq:r},
\begin{equation}
\frac{dP_{\rm el}}{dt}
=-\frac{e}{2\pi}\,\frac{2\pi}{L}\langle V\rangle_{0}+\dot\lambda\,O(L^{-1})
\;\longrightarrow\;J .
\label{eq:main}
\end{equation}
The order of limits is: first order in $\dot\lambda$ at fixed $L$, then $L\to\infty$.

\subsection{Step 4: Slater determinants}

Take one spin channel in a Slater determinant of orthonormal orbitals $\psi_b$. $W$ multiplies every orbital by $e^{i\kappa_1x}$, and the overlap of two determinants is the determinant of the orbital overlaps:
\begin{equation}
z_\sigma=\det S,\qquad S_{bb'}=\langle\psi_b|e^{i\kappa_1x}|\psi_{b'}\rangle .
\end{equation}
Let the ring have $M$ cells of length $a$, with $\nu$ filled bands, momenta $k_m=k_0+m\kappa_1$ for $m=0,\dots,M-1$, and orbitals $M^{-1/2}e^{ikx}u_{nk}(x)$, where $u_{nk}$ is cell-periodic and normalised in one cell. The sum over cells vanishes unless the left momentum exceeds the right one by $\kappa_1$, modulo $2\pi/a$. The non-zero blocks of $S$ are therefore
\begin{equation}
(s_m)_{nn'}=\langle u_{n,k_{m+1}}|u_{n',k_m}\rangle,\qquad
u_{n,k_M}(x)=e^{-2\pi i x/a}u_{n,k_0}(x).
\end{equation}
They sit one block below the diagonal, with the last one in the upper right corner. Bringing them to the diagonal takes $M-1$ exchanges of blocks of $\nu$ columns, each with sign $(-1)^{\nu^2}=(-1)^\nu$. Hence
\begin{equation}
z_\sigma=(-1)^{\nu(M-1)}\prod_{m=0}^{M-1}\det s_m ,
\label{eq:string}
\end{equation}
a factor $(-1)^{M-1}$ per band. For two identically filled spin channels $z=z_\sigma^2$, and the sign cancels.

\subsection{Ionic Hubbard ring}

Put $N=2M$ electrons, $M$ of each spin, on $N$ sites $x_j=jd$, with $L=Nd$ and
\begin{equation}
\begin{split}
H={}&-\sum_{j\sigma}\bigl[t+(-1)^j\delta\bigr]\bigl(c^\dagger_{j+1,\sigma}c_{j\sigma}+\mathrm{h.c.}\bigr)\\
&+\frac{\Delta}{2}\sum_j(-1)^jn_j+U\sum_jn_{j\uparrow}n_{j\downarrow},\qquad |\delta|<t .
\end{split}
\end{equation}
A hop across the bond $(N-1,0)$ acquires $(-1)^{M-1}$ when the operators of one spin are put back in site order. We give that bond the same factor as its boundary condition (antiperiodic for even $M$). All hopping elements between site-ordered configurations $C$ are then negative, and the Perron--Frobenius theorem gives a unique ground state on the finite ring. Since $W$ is diagonal in this basis,
\begin{equation}
z=\sum_C|\Phi_C|^2e^{i\kappa_1X_C}.
\end{equation}

For $\delta=0$ the reflection $j\to-j$ leaves the matrix unchanged and turns $X_C$ into $-X_C$ modulo $L$, so $z$ is real. Its sign follows in the two limits $t\to0$:
\begin{itemize}
\item Band side, $U<\Delta$: odd sites are doubly occupied, $X=2M^2d$, $\kappa_1X=2\pi M$, and $z\to+1$.
\item Mott side, $U>\Delta$: every site holds one electron, $X=M(2M-1)d$, $\kappa_1X=\pi(2M-1)$, and $z\to-1$.
\end{itemize}
The two limits differ by $e/2$ in $P_{\rm el}$, modulo $e$.

\subsection{Numerical illustration}

Take the model ring with $N=4$ and assumed parameters $\Delta=4\,t$ and, where the bonds alternate, $\delta=0.5\,t$. The interaction is raised from $0$ to an assumed $12\,t$, with assumed intermediate values as listed. Diagonalising $H$ among the 36 configurations gives the table, ordered along a path that switches $\delta$ on, raises $U$, and switches $\delta$ off.

\begin{center}
\begin{tabular}{ccccc}
$U/t$ & $\delta/t$ & $\mathrm{Re}\,z$ & $\mathrm{Im}\,z$ & $P_{\rm el}/e$\\
\hline
0 & 0 & 0.667 & 0 & 0\\
0 & 0.5 & 0.592 & -0.241 & 0.062\\
4 & 0.5 & -0.079 & -0.369 & 0.283\\
6 & 0.5 & -0.433 & -0.286 & 0.407\\
8 & 0.5 & -0.661 & -0.182 & 0.457\\
12 & 0.5 & -0.855 & -0.070 & 0.487\\
12 & 0 & -0.883 & 0 & $1/2$
\end{tabular}
\end{center}

The branch is the one on which the phase of $z$ changes by less than $\pi$ between rows. In the five rows with $\delta>0$, $\mathrm{Im}\,z<0$, so the phase lies between $-\pi$ and $0$. The last row, with $z<0$, then has phase $-\pi$, and $P_{\rm el}$ has changed by $+e/2$.

If $\delta$ is kept at zero instead, $z$ is real and continuous in $U$, and it has opposite signs in the first and last rows. It therefore vanishes at some $U$ between them, where $\ln z$ is undefined and $P_{\rm el}$ switches by $e/2$ modulo $e$. The tabulated values belong to the four-site ring; identifying a change of $P_{\rm el}$ with transported charge uses \eqref{eq:main}, hence $L\to\infty$ and premises 1--4 along the path.